Student: The Landau–Peierls formula is supposed to follow from replacing k by k + eA/ħ in a band energy ε(k). But a shift of the integration variable leaves a Brillouin-zone integral unchanged. Where can a susceptibility come from?

Lecturer: From the components of k + eA/ħ, which are operators and do not commute. Let us state the premises and follow that through. We use SI units and give the electron the charge −e, with e > 0.

First, independent electrons occupy one isolated band of an infinite Bravais lattice with cell volume v. The band energy is a finite sum over lattice vectors R,

ε(k) = Σ t(R) exp(ik·R), with t(−R) = t(R)*.  (1)

Second, a prescribed uniform field B points along z, with vector potential A = (B/2)(−y, x, 0), and the Hamiltonian on the lattice sites is

H = Σ t(R) U(R), with U(R) = exp[iR·(−i∇ + eA/ħ)].  (2)

Third, every level is spin-degenerate, and the spin does not couple to B. Fourth, the electrons are in equilibrium at a temperature T > 0 and a chemical potential ζ.

Student: You have not deduced (2) from the band being isolated.

Lecturer: No, it is a premise. It fixes the order of the operators in ε(k + eA/ħ), and it contains no coupling to other bands. We shall find the susceptibility of this Hamiltonian. Write tr for the trace per unit volume without spin. The grand potential per volume is

Ω = 2 tr Φ(H), with Φ(E) = −k_BT ln[1 + exp((ζ − E)/k_BT)].  (3)

Here Φ′ is the Fermi function f, so Φ″ = f′. We define χ by

Ω(B) = Ω(0) − χB²/(2μ₀) + O(B³),  (4)

so that the term of the magnetization −∂Ω/∂B linear in B is χB/μ₀.

Student: To take that trace you need the spectrum in the field, and you do not have it.

Lecturer: The multiplication rule of the U(R) will replace it. Put b = eB/ħ. The x and y components of −i∇ + eA/ħ have the commutator −ib. On the other hand, R·∇ commutes with R·A, because R·A does not change along R. So U(R) factors into a phase and a translation:

U(R)ψ(r) = exp[ib(r×R)_z/2] ψ(r + R).

Apply U(R′) and then U(R). The phase of U(R′) is now evaluated at r + R, which leaves one extra factor:

U(R)U(R′) = exp[ib(R×R′)_z/2] U(R + R′).  (5)

To an operator Σ c(R)U(R) assign the function u(k) = Σ c(R) exp(ik·R), called its symbol. The symbol of H is ε. Since U(R) has no diagonal elements unless R = 0, the trace per volume of the operator is c(0)/v. This equals ∫_k u, where ∫_k stands for the integral of d³k/(2π)³ over the Brillouin zone.

Student: Then tr H does not depend on B at all.

Lecturer: Correct. The field enters through products. For a plane wave exp(ik·R), a derivative with respect to k brings down iR. Let subscripts x and y denote derivatives with respect to k_x and k_y. In a product of operators with symbols u and w, the factor (R×R′)_z then turns into −(u_x w_y − u_y w_x), and its square into u_xx w_yy + u_yy w_xx − 2u_xy w_xy. Expanding the phase in (5) gives the symbol of the product:

u⋆w = uw − (ib/2)(u_x w_y − u_y w_x) − (b²/8)(u_xx w_yy + u_yy w_xx − 2u_xy w_xy) + O(b³).  (6)

Student: That handles products, but Φ contains a logarithm.

Lecturer: So we use Cauchy's formula. Each U(R) is unitary and H is Hermitian, so for any B the spectrum lies in the interval from −W to W, where W = Σ|t(R)|. The function Φ is analytic in the strip |Im E| < πk_BT. Take a counterclockwise contour around that interval, inside the strip, and call its complex energy variable s. Then

Φ(H) = (1/2πi) ∮ ds Φ(s) (s − H)⁻¹.  (7)

The task is now to invert s − H, that is, to solve (s − ε)⋆G = 1. Try G = g + b²G₂ with g = 1/(s − ε). For i and j equal to x or y,

g_i = g²ε_i and g_ij = g²ε_ij + 2g³ε_i ε_j.

Student: You have dropped the term of first order in b.

Lecturer: None is needed. With u = s − ε and w = g, the first-order term of (6) is proportional to ε_x g_y − ε_y g_x = g²(ε_x ε_y − ε_y ε_x) = 0. For the second order, define

D = ε_xx ε_yy − ε_xy²,
Q = ε_xx ε_y² + ε_yy ε_x² − 2ε_xy ε_x ε_y.  (8)

The last bracket in (6) becomes −2(g²D + g³Q). The coefficient of b² in (s − ε)⋆G is therefore G₂/g + (g²D + g³Q)/4, and it vanishes for

G₂ = −(g³D + g⁴Q)/4.  (9)

Student: I distrust this. A small field can rearrange the levels completely. Why should the remainder be small?

Lecturer: Because the contour stays at some distance d > 0 from the spectrum. There g and G₂ are analytic and periodic in k, so their Fourier coefficients decay exponentially. The Taylor remainders of the phase in (5) grow as powers of R and R′, so the sums of the moduli of all leftover coefficients converge. Since the U(R) are unitary, those sums bound the operator norm. The operator Ĝ with symbol G thus satisfies (s − H)Ĝ = 1 + b³X, with X bounded uniformly on the contour as b → 0. Hence

(s − H)⁻¹ − Ĝ = −b³(s − H)⁻¹X,

whose norm is at most |b|³‖X‖/d. The trace per volume of an operator is at most its norm divided by v, so the error in Ω is O(B³).

Student: But d is less than πk_BT, so your bound depends on temperature.

Lecturer: Yes, and that fixes the order of limits: B → 0 is taken at fixed T > 0, and any limit T → 0 comes afterwards.

Now insert G into (7). Cauchy's formula for derivatives turns g³ into Φ″(ε)/2 and g⁴ into Φ‴(ε)/6. Taking the trace,

tr Φ(H) = ∫_k [Φ − b²(Φ″D/8 + Φ‴Q/24)] + O(b³).  (10)

Student: The term with Q contains velocities. The formula I was promised has curvatures and no velocities.

Lecturer: Integrate by parts. Define a vector J in the plane perpendicular to B by

J₁ = ε_x ε_yy − ε_y ε_xy, J₂ = ε_y ε_xx − ε_x ε_xy.

In its divergence ∂J₁/∂k_x + ∂J₂/∂k_y the third derivatives of ε cancel in pairs, leaving 2D. Also ε_x J₁ + ε_y J₂ = Q. Therefore

∂(Φ″J₁)/∂k_x + ∂(Φ″J₂)/∂k_y = Φ‴Q + 2Φ″D.  (11)

The left side is the divergence of a periodic field, so its integral over the zone is zero. We may thus replace Φ‴Q by −2Φ″D in (10). As 1/8 − 2/24 = 1/24,

tr Φ(H) = ∫_k [Φ − (b²/24)Φ″D] + O(b³).  (12)

Multiply by 2 for spin and put Φ″ = f′. The change in Ω is −(e²B²/12ħ²) ∫_k f′D, and comparison with (4) gives

χ = (μ₀e²/6ħ²) ∫ d³k/(2π)³ f′(ε) [ε_xx ε_yy − ε_xy²].  (13)

That is the Landau–Peierls formula.

Student: I would like to see the 1/24 come out of a calculation that uses no symbols and no contour.

Lecturer: The argument for (12) holds for any Φ analytic on and inside the contour, so try Φ(E) = E⁴. Take uncoupled square lattices of spacing a, with ε = −2t(cos k_x a + cos k_y a). A diagonal element of H⁴ is a sum over closed walks of four steps, and by (5) each walk carries the phase b times its signed area. Of the 36 walks, 28 enclose no area and 8 circle a square, four in each sense. The element is

t⁴[28 + 8 cos(ba²)] = 36t⁴ − 4b²a⁴t⁴ + …

On the other side, D = 4t²a⁴ cos(k_x a) cos(k_y a), and the zone average of ε²D is 8t⁴a⁴. With Φ″ = 12ε², equation (12) gives the correction −(b²/24) × 12 × 8t⁴a⁴ = −4b²a⁴t⁴ per site. The two agree.

Student: You held ζ fixed. What if I hold the electron density n fixed instead?

Lecturer: The free energy per volume is then the maximum of Ω + nζ over ζ. At B = 0 that function is stationary at the zero-field chemical potential, so the shift of ζ caused by the field contributes nothing at order B². The free energy has the same B² coefficient as Ω, and (13) holds with the zero-field ζ.

Student: And where is the Fermi surface in this?

Lecturer: In the weight −f′. Since n = 2∫_k f, we have ∂n/∂ζ = −2∫_k f′. Let ⟨…⟩ be the normalized average over the zone with weight −f′. Then (13) reads

χ = −(μ₀e²ħ²/12) (∂n/∂ζ) ⟨D/ħ⁴⟩.  (14)

The inverse-mass tensor is ε_ij/ħ², so D/ħ⁴ is the determinant of its 2 × 2 block perpendicular to B. As T → 0, −f′ becomes δ(ε − ζ). Provided the gradient ∂ε/∂k does not vanish on the Fermi surface, ∂n/∂ζ becomes the density of states for both spins, and ⟨…⟩ becomes the Fermi-surface average with weight dS/|∂ε/∂k|, where dS is the element of area.

Student: With that minus sign, must the band be diamagnetic?

Lecturer: It is diamagnetic when ⟨D⟩ is positive, but D can have either sign. Indeed 2D is the divergence of J, so ∫_k D = 0. The integral of f′ over all ζ is −1, so (13) gives ∫χ dζ = 0. A band that is diamagnetic at some chemical potentials is paramagnetic at others.

Student: Then show me a case with several valleys, where each sees the field at a different angle.

Lecturer: Take a model of n-type germanium with four equivalent L valleys. Their axes, in cubic coordinates, are (1, 1, 1), (1, −1, −1), (−1, 1, −1) and (−1, −1, 1), each divided by √3. We add one premise: in the integrals over k, ε is replaced by its quadratic form about each minimum, extended over all wave vectors. The mass is m_l along the valley axis and m_t across it, and energies are measured from the minima.

Let the axis make an angle θ with B. The determinant D is unchanged by rotations about B, so we may put the axis in the xz plane. Then ε_xx = ħ²(cos²θ/m_t + sin²θ/m_l), ε_yy = ħ²/m_t and ε_xy = 0. Thus D is constant within a valley and defines a mass m_c:

D/ħ⁴ = 1/m_c² = cos²θ/m_t² + sin²θ/(m_t m_l).  (15)

For B along [111], one valley has cos²θ = 1 and three have cos²θ = 1/9. At zero field the four share ∂n/∂ζ equally. The mean of cos²θ is 1/3, so

⟨D/ħ⁴⟩ = (1/3)[1/m_t² + 2/(m_t m_l)].  (16)

Student: You have singled out one valley, yet the model is cubic. Should χ not be isotropic?

Lecturer: It is. For a field with direction cosines (α, β, γ) along the cube axes, the cross terms cancel in the sum over the four valleys, and Σcos²θ = (4/3)(α² + β² + γ²) = 4/3. The direction of B changes the shares of the valleys and leaves (16) unchanged.

It remains to find ∂n/∂ζ. Rescaling the wave vector along the principal axes, at constant volume, turns each ellipsoid into a sphere with mass m_d = (m_t² m_l)^(1/3). Counting four valleys and two spins,

n = N_c F_(1/2)(η), with N_c = 8(m_d k_BT/2πħ²)^(3/2) and η = ζ/k_BT.

Here F_j(η) is the integral of ξ^j/[1 + exp(ξ − η)] over ξ from 0 to ∞, divided by Γ(j + 1). Integration by parts gives dF_(1/2)/dη = F_(−1/2), so ∂n/∂ζ = N_c F_(−1/2)(η)/k_BT. With (14) and (16),

χ = −(μ₀e²ħ²/36) [N_c F_(−1/2)(η)/k_BT] [1/m_t² + 2/(m_t m_l)].  (17)

Student: And in numbers?

Lecturer: Assume the model masses m_t = 0.08 mₑ and m_l = 1.6 mₑ, where mₑ is the free-electron mass, and take n = 10¹⁸ cm⁻³ at T = 10 K. Then m_d = 0.217 mₑ and N_c = 6.18 × 10¹⁶ cm⁻³. Solving for the chemical potential gives η = 7.62, or ζ = 6.57 meV, and ∂n/∂ζ = 2.22 × 10¹⁷ cm⁻³ meV⁻¹.

The valley along [111] has m_c = m_t and contributes −1.95 × 10⁻⁶ to χ. Each of the three oblique valleys has m_c = 0.203 mₑ and contributes −3.03 × 10⁻⁷. The valley along the field thus supplies 68.2 percent of the response, more than the other three together. The orbital volume susceptibility of the model, dimensionless in SI units, is χ = −2.86 × 10⁻⁶.